# Binder cumulant of a two-Gaussian polarization distribution and its limits: a program that tests the result

```python
# Result under test: for an equal mixture of Gaussians at +P0 and -P0, each of
# standard deviation s, the Binder cumulant U = 1 - <P^4>/(3 <P^2>^2) equals
# (2/3) (r/(1+r))^2 with r = P0^2/s^2; U -> 0 for r -> 0, U -> 2/3 for r -> inf.
# P: cell-averaged polarization along one axis; V: cell volume; chi: ionic
# susceptibility of one well; w: weight of a central peak; f: weight of +P0.
# Polarizations are in uC/cm2 unless a name ends in _si (C/m2).
import numpy as np
from scipy.constants import epsilon_0, k as k_B, e as q_e

TO_UC = 100.0          # 1 C/m2 = 100 uC/cm2
MV_PER_CM = 1.0e8      # in V/m


def binder_formula(r):
    return 2.0 / 3.0 * (r / (1.0 + r)) ** 2


def three_peak_formula(r, w):
    return (1 - w) * (2 - 3 * w) * r**2 / (3 * (1 + (1 - w) * r) ** 2)


def centred_formula(r, f):
    q = f * (1 - f)
    return 16 * q * (6 * q - 1) * r**2 / (3 * (4 * q * r + 1) ** 2)


def grid(P0, s):
    return np.linspace(-P0 - 14 * s, P0 + 14 * s, 100001)


def mixture(P, P0, s, f=0.5, w=0.0):
    def peak(c):
        return np.exp(-((P - c) ** 2) / (2 * s**2))
    return (1 - w) * (f * peak(P0) + (1 - f) * peak(-P0)) + w * peak(0.0)


def average(P, density, values):
    return np.sum(density * values) / np.sum(density)


def binder_quad(P, density, subtract_mean=False):
    x = P - average(P, density, P) if subtract_mean else P
    m2 = average(P, density, x**2)
    return 1 - average(P, density, x**4) / (3 * m2**2)


def spread(chi, T, edge_nm):
    volume = (edge_nm * 1e-9) ** 3
    return TO_UC * np.sqrt(epsilon_0 * chi * k_B * T / volume)


def quartic_binder(r):
    # density exp(-B (x^2-1)^2), x = P/P0; curvature 8B at x = 1 equals r
    x = np.linspace(-3, 3, 100001)
    return binder_quad(x, np.exp(-r / 8 * (x**2 - 1) ** 2))


# ---- main formula, moments and inversion against quadrature
for ratio in (0.0, 0.3, 1.0, 2.0, 6.0):
    P = grid(ratio, 1.0)
    rho = mixture(P, ratio, 1.0)
    m2, m4 = average(P, rho, P**2), average(P, rho, P**4)
    assert abs(m2 - (ratio**2 + 1)) < 1e-9 * m2
    assert abs(m4 - (ratio**4 + 6 * ratio**2 + 3)) < 1e-9 * m4
    U = binder_quad(P, rho)
    assert abs(U - binder_formula(ratio**2)) < 1e-10
    if ratio > 0:
        assert abs(np.sqrt(m2 * np.sqrt(1.5 * U)) - ratio) < 1e-7

# ---- both limits with their leading corrections
P = grid(0.1, 1.0)
r_small = 0.01
U_small = binder_quad(P, mixture(P, 0.1, 1.0))
assert abs(U_small / r_small**2 - 2 / 3 * (1 - 2 * r_small)) < 2.1 * r_small**2
P = grid(10.0, 1.0)
r_large = 100.0
U_large = binder_quad(P, mixture(P, 10.0, 1.0))
assert abs(U_large - 2 / 3 * (1 - 2 / r_large)) < 2.1 / r_large**2


# ---- two humps only for P0 > s
def count_humps(ratio):
    x = np.linspace(-5, 5, 2001)
    y = mixture(x, ratio, 1.0)
    return int(np.sum((y[1:-1] > y[:-2]) & (y[1:-1] > y[2:])))


humps_below, humps_above = count_humps(0.95), count_humps(1.05)
assert humps_below == 1 and humps_above == 2

# ---- example inputs (rough typical values for polar hafnia)
edge, edge_big = 1.5, 3.0
states = {"hot": (1200.0, 30.0, 100.0), "use": (300.0, 50.0, 25.0)}
T_hot, P0_hot, chi_hot = states["hot"]
T_use, P0_use, chi_use = states["use"]
V = (edge * 1e-9) ** 3
s_hot, s_use = spread(chi_hot, T_hot, edge), spread(chi_use, T_use, edge)
s_big = spread(chi_hot, T_hot, edge_big)
r_hot, r_use, r_big = [(a / b) ** 2 for a, b in
                       ((P0_hot, s_hot), (P0_use, s_use), (P0_hot, s_big))]
U_hot, U_use, U_big = [binder_formula(r) for r in (r_hot, r_use, r_big)]

# ---- spread of one well from its Boltzmann weight, and its field response
E_field = 0.1 * MV_PER_CM
P_si = np.linspace(-1.0, 1.0, 100001)
energy = V * (P_si**2 / (2 * epsilon_0 * chi_hot) - E_field * P_si)
weight = np.exp(-(energy - energy.min()) / (k_B * T_hot))
mean_si = average(P_si, weight, P_si)
var_si = average(P_si, weight, (P_si - mean_si) ** 2)
assert abs(mean_si / (epsilon_0 * E_field) / chi_hot - 1) < 1e-8
assert abs(TO_UC * np.sqrt(var_si) / s_hot - 1) < 1e-8

# ---- unequal weights, with and without subtraction of the mean
P = grid(P0_hot, s_hot)
for f in (0.6, 0.8, 1.0):
    rho = mixture(P, P0_hot, s_hot, f=f)
    assert abs(binder_quad(P, rho) - U_hot) < 1e-10
    assert abs(binder_quad(P, rho, True) - centred_formula(r_hot, f)) < 1e-9

# ---- residual field: tilt the density itself, compare with shifted weights
tilt = V * E_field * P / TO_UC / (k_B * T_hot)
rho_field = mixture(P, P0_hot, s_hot) * np.exp(tilt)
f_field = 1 / (1 + np.exp(-2 * V * E_field * P0_hot / TO_UC / (k_B * T_hot)))
shift = TO_UC * epsilon_0 * chi_hot * E_field
mean_field = average(P, rho_field, P)
assert abs(mean_field - ((2 * f_field - 1) * P0_hot + shift)) < 1e-7
U_field = binder_quad(P, rho_field)
U_field_centred = binder_quad(P, rho_field, True)
assert abs(U_field_centred - centred_formula(r_hot, f_field)) < 1e-8

# ---- central peak
w_mid = 0.1
for w in (w_mid, 2 / 3, 0.9):
    rho = mixture(P, P0_hot, s_hot, w=w)
    assert abs(binder_quad(P, rho) - three_peak_formula(r_hot, w)) < 1e-9
U_mid = three_peak_formula(r_hot, w_mid)
U_axes = binder_quad(P, mixture(P, P0_hot, s_hot, w=2 / 3))
U_w09 = three_peak_formula(r_hot, 0.9)
assert abs(U_axes) < 1e-9 and U_w09 < 0

# ---- anharmonic wells: same result through order 1/r
assert abs(quartic_binder(1000.0) - binder_formula(1000.0)) * 1000.0 < 0.02
U_quartic_hot, U_quartic_use = quartic_binder(r_hot), quartic_binder(r_use)

# ---- quantum factor of a harmonic mode against a sum over its levels
mode_eV = 0.015


def quantum_factor(T):
    x = mode_eV * q_e / (2 * k_B * T)
    return x / np.tanh(x)


n = np.arange(5000)
for T in (T_use, T_hot):
    a = mode_eV * q_e / (k_B * T)
    p = np.exp(-a * n)
    assert abs(a * np.sum((n + 0.5) * p) / np.sum(p) - quantum_factor(T)) < 1e-9
U_quantum_use = binder_formula(r_use / quantum_factor(T_use))
U_quantum_hot = binder_formula(r_hot / quantum_factor(T_hot))

# ---- scatter of U from a finite number of independent samples
N_samples, N_runs = 200, 4000
rng = np.random.default_rng(7)
sign = rng.choice([-1.0, 1.0], size=(N_runs, N_samples))
data = sign * P0_hot + s_hot * rng.standard_normal((N_runs, N_samples))
U_runs = 1 - np.mean(data**4, axis=1) / (3 * np.mean(data**2, axis=1) ** 2)
rho = mixture(P, P0_hot, s_hot)
m2_hot, m4_hot = average(P, rho, P**2), average(P, rho, P**4)
influence = -P**4 / (3 * m2_hot**2) + 2 * m4_hot * P**2 / (3 * m2_hot**3)
centre = average(P, rho, influence)
sd_linear = np.sqrt(average(P, rho, (influence - centre) ** 2) / N_samples)
sd_runs = np.std(U_runs)
assert abs(sd_runs / sd_linear - 1) < 0.10  # order 1/N terms and random error

# ---- printed numbers
print("U against P0/s (dimensionless):")
for ratio in (0.0, 0.5, 1.0, 2.0, 5.0, 10.0):
    print(f"  P0/s = {ratio:4.1f}   U = {binder_formula(ratio**2):.4f}")
print(f"humps at P0/s = 0.95: {humps_below}; at 1.05: {humps_above}")
print(f"quadrature U at P0/s = 0.1: {U_small:.3e}; at 10: {U_large:.5f}")
print(f"cell edge = {edge:.1f} nm, volume = {V * 1e27:.3f} nm3")
for name, (T, P0, chi) in states.items():
    s = spread(chi, T, edge)
    r = (P0 / s) ** 2
    print(f"state '{name}': T = {T:.0f} K, P0 = {P0:.0f} uC/cm2, chi = {chi:.0f}")
    print(f"  s = {s:.3f} uC/cm2, P0/s = {P0 / s:.3f}, r = {r:.2f}")
    print(f"  <P^2> = {P0**2 + s**2:.1f} (uC/cm2)^2")
    print(f"  <P^4> = {P0**4 + 6 * P0**2 * s**2 + 3 * s**4:.4e} (uC/cm2)^4")
    print(f"  U = {binder_formula(r):.4f}")
    print(f"  large-r estimate of U = {2 / 3 * (1 - 2 / r):.4f}")
print(f"hot, edge {edge_big:.1f} nm: s = {s_big:.3f} uC/cm2, r = {r_big:.1f}")
print(f"  U = {U_big:.4f}")
print("Neglected effects (hot state, edge 1.5 nm, unless stated):")
print(f"central peak, w = {w_mid:.1f}: U = {U_mid:.4f}")
print(f"central peak, w = 0.9: U = {U_w09:.4f}")
print(f"three equal polar axes (w = 2/3): |U| = {abs(U_axes):.4f}")
print(f"quartic wells: U = {U_quartic_hot:.4f}; 300 K: {U_quartic_use:.4f}")
print(f"quartic barrier, hot = {r_hot / 8:.2f} kT")
print(f"field = {E_field / MV_PER_CM:.1f} MV/cm: weight f = {f_field:.3f}")
print(f"  shift of both centres = {shift:.3f} uC/cm2")
print(f"  U about zero = {U_field:.4f}; mean subtracted = {U_field_centred:.4f}")
print(f"mode energy = {mode_eV * 1000:.0f} meV")
print(f"  factor on s^2: 300 K {quantum_factor(T_use):.4f}, "
      f"1200 K {quantum_factor(T_hot):.4f}")
print(f"  U with it: 300 K {U_quantum_use:.5f} (classical {U_use:.5f})")
print(f"  U with it: 1200 K {U_quantum_hot:.5f} (classical {U_hot:.5f})")
print(f"{N_samples} independent samples, {N_runs} runs:")
print(f"  mean U = {np.mean(U_runs):.4f}, scatter = {sd_runs:.4f}")
print(f"  scatter from linear error propagation = {sd_linear:.4f}")
print("finished without a failed check")
```

Output:

```
U against P0/s (dimensionless):
  P0/s =  0.0   U = 0.0000
  P0/s =  0.5   U = 0.0267
  P0/s =  1.0   U = 0.1667
  P0/s =  2.0   U = 0.4267
  P0/s =  5.0   U = 0.6164
  P0/s = 10.0   U = 0.6535
humps at P0/s = 0.95: 1; at 1.05: 2
quadrature U at P0/s = 0.1: 6.535e-05; at 10: 0.65353
cell edge = 1.5 nm, volume = 3.375 nm3
state 'hot': T = 1200 K, P0 = 30 uC/cm2, chi = 100
  s = 6.593 uC/cm2, P0/s = 4.550, r = 20.71
  <P^2> = 943.5 (uC/cm2)^2
  <P^4> = 1.0504e+06 (uC/cm2)^4
  U = 0.6067
  large-r estimate of U = 0.6023
state 'use': T = 300 K, P0 = 50 uC/cm2, chi = 25
  s = 1.648 uC/cm2, P0/s = 30.336, r = 920.28
  <P^2> = 2502.7 (uC/cm2)^2
  <P^4> = 6.2908e+06 (uC/cm2)^4
  U = 0.6652
  large-r estimate of U = 0.6652
hot, edge 3.0 nm: s = 2.331 uC/cm2, r = 165.7
  U = 0.6587
Neglected effects (hot state, edge 1.5 nm, unless stated):
central peak, w = 0.1: U = 0.5671
central peak, w = 0.9: U = -1.0610
three equal polar axes (w = 2/3): |U| = 0.0000
quartic wells: U = 0.5768; 300 K: 0.6652
quartic barrier, hot = 2.59 kT
field = 0.1 MV/cm: weight f = 0.772
  shift of both centres = 0.885 uC/cm2
  U about zero = 0.6077; mean subtracted = 0.0907
mode energy = 15 meV
  factor on s^2: 300 K 1.0279, 1200 K 1.0018
  U with it: 300 K 0.66518 (classical 0.66522)
  U with it: 1200 K 0.60656 (classical 0.60666)
200 independent samples, 4000 runs:
  mean U = 0.6069, scatter = 0.0063
  scatter from linear error propagation = 0.0063
finished without a failed check
```
